# Electron transmission through one antiphase boundary in an alternating chain: verification in Python

```python
# Result under test: transmission T of an electron through one antiphase
# boundary ...B A B A | A B A B... in a tight-binding chain,
#     T = t^2 sin^2(theta) / (t^2 sin^2(theta) + delta^2),
# when the boundary bond equals the other bonds.
# Symbols: +delta, -delta  site energies of A and B about their mean (eV)
#          t, t_b          hopping strength in the bulk and on the boundary bond
#                          (Hamiltonian elements are -t and -t_b)
#          kappa, theta    Bloch phase per site and per cell (theta = 2 kappa)
#          beta            B amplitude divided by A amplitude in a Bloch wave
#          r, tau          reflected and transmitted amplitudes
# Sites 0 and 1 are the two equal neighbours at the boundary.
import numpy as np
from scipy import constants as const


def build_chain(first, last, delta, t, t_b=None, end_shift=0.0, t2=0.0,
                antiphase=True, ring=1, t_ring=0.0):
    """Hamiltonian of layers first..last; each layer is a ring of sites."""
    t_b = t if t_b is None else t_b
    sites = np.arange(first, last + 1)
    size = len(sites)
    h = np.zeros((size, size))
    for i, n in enumerate(sites):
        is_a = (n % 2 == 0)
        if antiphase and n >= 1:
            is_a = not is_a
        h[i, i] = delta if is_a else -delta
        if n in (0, 1):
            h[i, i] += end_shift
        if i + 1 < size:
            h[i, i + 1] = h[i + 1, i] = -(t_b if n == 0 else t)
        if i + 2 < size:
            h[i, i + 2] = h[i + 2, i] = -t2
    if ring == 1:
        return h
    h_ring = np.zeros((ring, ring))
    for j in range(ring):
        h_ring[j, (j + 1) % ring] = h_ring[(j + 1) % ring, j] = -t_ring
    return np.kron(h, np.eye(ring)) + np.kron(np.eye(size), h_ring)


def surface_green(energy, cell, outward, eta=1e-6):
    """Surface Green function of a half-infinite lead by decimation."""
    z = (energy + 1j * eta) * np.eye(len(cell))
    a = outward.astype(complex)
    b = outward.conj().T.astype(complex)
    surface = cell.astype(complex)
    bulk = cell.astype(complex)
    for _ in range(60):
        g = np.linalg.inv(z - bulk)
        agb, bga = a @ g @ b, b @ g @ a
        surface = surface + agb
        bulk = bulk + agb + bga
        a, b = a @ g @ a, b @ g @ b
        if np.abs(a).max() + np.abs(b).max() < 1e-14:
            break
    else:
        raise RuntimeError("lead decimation did not converge")
    return np.linalg.inv(z - surface)


def green_transmission(energy, delta, t, **options):
    """Transmission from the site Hamiltonian alone, no Bloch matching."""
    h = build_chain(-3, 4, delta, t, **options)
    c = 2 * options.get("ring", 1)
    left, dev_l = slice(0, c), slice(c, 2 * c)
    dev_r, right = slice(2 * c, 3 * c), slice(3 * c, 4 * c)
    device = h[c:3 * c, c:3 * c]
    out_l, out_r = h[dev_l, left], h[dev_r, right]
    sigma_l = np.zeros((2 * c, 2 * c), complex)
    sigma_r = np.zeros((2 * c, 2 * c), complex)
    sigma_l[:c, :c] = out_l @ surface_green(energy, h[left, left], out_l) @ out_l.T
    sigma_r[c:, c:] = out_r @ surface_green(energy, h[right, right], out_r) @ out_r.T
    g = np.linalg.inv(energy * np.eye(2 * c) - device - sigma_l - sigma_r)
    gamma_l = 1j * (sigma_l - sigma_l.conj().T)
    gamma_r = 1j * (sigma_r - sigma_r.conj().T)
    return np.trace(gamma_l @ g @ gamma_r @ g.conj().T).real


def bloch_data(energy, delta, t):
    """Phase and amplitude ratio of the wave that travels to the right."""
    kappa = -np.sign(energy) * np.arccos(np.sqrt(energy**2 - delta**2) / (2 * t))
    return kappa, -(energy - delta) / (2 * t * np.cos(kappa))


def amplitudes(energy, delta, t, t_b):
    kappa, beta = bloch_data(energy, delta, t)
    g = t_b / t
    tau = 2j * g * beta * np.sin(kappa) / (g**2 - beta**2 * np.exp(-2j * kappa))
    return beta * tau * np.exp(-1j * kappa) / g - 1, tau


def formula_equal_bonds(energy, delta, t):
    """t^2 sin^2(theta)/(t^2 sin^2(theta)+delta^2) in terms of energy."""
    p = np.asarray(energy, float)**2 - delta**2
    q = 4 * t**2 - p
    is_open = (p > 0) & (q > 0)
    pq = np.where(is_open, p * q, 1.0)
    return np.where(is_open, pq / (pq + 4 * t**2 * delta**2), 0.0)


def formula_general(energy, delta, t, t_b):
    g2 = (t_b / t)**2
    beta2 = (energy - delta) / (energy + delta)
    sin2 = 1 - (energy**2 - delta**2) / (4 * t**2)
    top = 4 * g2 * beta2 * sin2
    return top / ((g2 - beta2)**2 + top)


# Rough round parameters in the regime of an ordered intermetallic line
t, delta, energy = 1.0, 0.5, 1.2            # eV
spacing_nm, temperature, free_path_nm = 0.25, 380.0, 10.0
GF_TOL = 3e-5   # the leads carry a small imaginary energy of 1e-6 eV

# Closed formulas against the Green function: both bands, both boundary types
worst = 0.0
for d in (0.5, -0.5, 0.2, 0.9):
    for e in (-1.7, -1.2, 1.1, 1.5, 1.9):
        worst = max(worst, abs(green_transmission(e, d, t)
                               - float(formula_equal_bonds(e, d, t))))
        for bond in (0.7, 0.9, 1.1):
            worst = max(worst, abs(green_transmission(e, d, t, t_b=bond)
                                   - formula_general(e, d, t, bond)))
assert worst < GF_TOL

# The explicit scattering state solves the Schroedinger equation, and its
# current is the same on every bond
for e in (-1.3, energy):
    for d in (delta, -delta):
        for bond in (1.0, 0.8):
            kappa, beta = bloch_data(e, d, t)
            r, tau = amplitudes(e, d, t, bond)
            n = np.arange(-7, 9)
            left_wave = np.where(n % 2 == 0, 1, beta) * (
                np.exp(1j * kappa * n) + r * np.exp(-1j * kappa * n))
            right_wave = tau * np.where(n % 2 == 1, 1, beta) * np.exp(
                1j * kappa * (n - 1))
            psi = np.where(n <= 0, left_wave, right_wave)
            h = build_chain(-7, 8, d, t, t_b=bond)
            assert np.abs((h @ psi - e * psi)[1:-1]).max() < 1e-12
            current = -2 * np.diag(h, 1) * np.imag(psi[:-1].conj() * psi[1:])
            incident = 2 * t * beta * np.sin(kappa)
            assert incident > 0
            assert np.allclose(current, incident * abs(tau)**2, atol=1e-12)
            assert abs(abs(r)**2 + abs(tau)**2 - 1) < 1e-12
            # current over density equals the slope of the diagonalized band
            band = 1 if e > 0 else 0

            def band_energy(k):
                off = -2 * t * np.cos(k)
                return np.linalg.eigvalsh([[d, off], [off, -d]])[band]
            assert abs(band_energy(kappa) - e) < 1e-12
            slope = (band_energy(kappa + 1e-5) - band_energy(kappa - 1e-5)) / 2e-5
            assert abs(slope - incident / ((1 + beta**2) / 2)) < 1e-7

# Alternation without a boundary does not reflect; the gap does not transmit
assert abs(green_transmission(energy, delta, t, antiphase=False) - 1) < GF_TOL
assert green_transmission(0.3, delta, t) < GF_TOL

# Equal site energies: perfect only if the boundary bond is unchanged
for e in (-1.5, 0.01, 0.7, energy, 1.8):
    assert abs(green_transmission(e, 0.0, t) - 1) < GF_TOL
t_equal_sites_weak_bond = green_transmission(energy, 0.0, t, t_b=0.8)
assert t_equal_sites_weak_bond < 0.99
assert abs(t_equal_sites_weak_bond - formula_general(energy, 0.0, t, 0.8)) < GF_TOL

# Approach to the limit: quadratic loss at fixed energy, one half near the centre
small = 0.05
loss_small = 1 - green_transmission(energy, small, t)
loss_law = small**2 / (energy**2 * (1 - energy**2 / (4 * t**2)))
assert abs(loss_small / loss_law - 1) < 0.02   # next order in delta^2 remains
t_near_centre = green_transmission(np.sqrt(2) * small, small, t)
assert abs(t_near_centre - 0.5) < 1e-3         # correction of order delta^2

# Largest transmission in the band, and the resonance of a changed bond
e_best = np.sqrt(delta**2 + 2 * t**2)
t_best = green_transmission(e_best, delta, t)
assert abs(t_best - t**2 / (t**2 + delta**2)) < GF_TOL
scan = [green_transmission(e, delta, t) for e in np.linspace(0.6, 2.0, 29)]
assert max(scan) <= t_best + GF_TOL
bond_res = 0.7
e_res = delta * (1 + bond_res**2) / (1 - bond_res**2)
t_res = green_transmission(e_res, delta, t, t_b=bond_res)
assert delta < e_res < np.sqrt(delta**2 + 4 * t**2) and abs(t_res - 1) < GF_TOL

# Transverse motion separates: a ring of three chains against three single chains
t_ring = 0.3
ring_sum = sum(float(formula_equal_bonds(
    energy + 2 * t_ring * np.cos(2 * np.pi * j / 3), delta, t)) for j in range(3))
ring_green = green_transmission(energy, delta, t, ring=3, t_ring=t_ring)
assert abs(ring_green - ring_sum) < 3 * GF_TOL

# Worked example
kappa, beta = bloch_data(energy, delta, t)
r, tau = amplitudes(energy, delta, t, t)
t_main = abs(tau)**2
r_quantum = const.h / (2 * const.e**2)
slope = 2 * t * beta * np.sin(kappa) / ((1 + beta**2) / 2)
velocity = slope * const.e * spacing_nm * 1e-9 / const.hbar

# Neglected effects, sized for the same numbers
kt = const.k * temperature / const.e
x = np.linspace(-18, 18, 7201)
weight = 1 / (4 * np.cosh(x / 2)**2)
t_thermal = np.sum(weight * formula_equal_bonds(energy + kt * x, delta, t)) / weight.sum()
t_bond = [green_transmission(energy, delta, t, t_b=b) for b in (0.9, 1.1)]
t_shift = [green_transmission(energy, delta, t, end_shift=s) for s in (-0.2, 0.2)]
t_second = [green_transmission(energy - 2 * s * np.cos(2 * kappa), delta, t, t2=s)
            for s in (-0.1, 0.1)]               # same Bloch phase as before
phonon_chance = 1 - np.exp(-spacing_nm / free_path_nm)


def layer_average(points, t_plane):
    """Mean transmission and open fraction over transverse Bloch phases."""
    k = (np.arange(points) + 0.5) * np.pi / points
    e_long = energy + 2 * t_plane * (np.cos(k)[:, None] + np.cos(k)[None, :])
    values = formula_equal_bonds(e_long, delta, t)
    return values.mean(), (values > 0).mean()


t_plane = 1.0
mean_t, open_part = layer_average(1000, t_plane)
coarse_t, coarse_open = layer_average(500, t_plane)
assert abs(mean_t - coarse_t) < 2e-3 and abs(open_part - coarse_open) < 2e-3
area_cm2 = (spacing_nm * 1e-7)**2
added_ra = r_quantum * area_cm2 * (1 / mean_t - 1 / open_part)

print(f"hopping t = {t:.2f} eV, delta = {delta:.2f} eV")
print(f"electron energy E = {energy:.2f} eV from mean site energy")
print(f"site spacing = {spacing_nm:.2f} nm, temperature = {temperature:.0f} K")
print(f"upper band from {delta:.3f} to {np.sqrt(delta**2 + 4*t**2):.3f} eV")
print(f"kappa = {kappa:.4f} rad, theta = {2*kappa:.4f} rad")
print(f"beta = {beta:.4f}, sin^2(theta) = {np.sin(2*kappa)**2:.4f}")
print(f"group velocity = {velocity:.3e} m/s")
print(f"r = {r.real:.4f} {r.imag:+.4f} i")
print(f"tau = {tau.real:.4f} {tau.imag:+.4f} i")
print(f"T from matching = {t_main:.4f}, reflection = {abs(r)**2:.4f}")
print(f"T from Green function = {green_transmission(energy, delta, t):.4f}")
print(f"largest formula - Green difference = {worst:.1e}")
print(f"h/(2e^2) = {r_quantum/1e3:.3f} kohm")
print(f"added resistance per channel = {r_quantum*(1/t_main-1)/1e3:.3f} kohm")
print(f"best energy = {e_best:.4f} eV, T there = {t_best:.4f}")
print("delta (eV), T formula, T Green function at the same E:")
for d in (0.5, 0.25, 0.1, 0.05, 0.0):
    print(f"  {d:.2f}  {float(formula_equal_bonds(energy, d, t)):.5f}"
          f"  {green_transmission(energy, d, t):.5f}")
print(f"loss at delta {small:.2f} eV: {loss_small:.6f}, small-delta law {loss_law:.6f}")
print(f"T at E = sqrt(2)*delta, delta {small:.2f} eV: {t_near_centre:.4f}")
print(f"T, equal sites but boundary bond 0.8 eV: {t_equal_sites_weak_bond:.4f}")
print(f"boundary bond {bond_res:.1f} eV: resonance at {e_res:.4f} eV, T = {t_res:.4f}")
print("Neglected effects:")
print(f"  kT = {kt:.4f} eV, thermal mean T = {t_thermal:.4f}")
print(f"  boundary bond 0.9 / 1.1 eV: T = {t_bond[0]:.4f} / {t_bond[1]:.4f}")
print(f"  boundary sites -0.2 / +0.2 eV: T = {t_shift[0]:.4f} / {t_shift[1]:.4f}")
print(f"  second hopping -0.1 / +0.1 eV: T = {t_second[0]:.4f} / {t_second[1]:.4f}")
print(f"  phonon free path (rough) = {free_path_nm:.0f} nm")
print(f"  phonon scattering chance in one spacing = {phonon_chance:.4f}")
print(f"  layers, in-plane hopping {t_plane:.1f} eV: open fraction = {open_part:.3f}")
print(f"  layers: mean T per open channel = {mean_t/open_part:.3f}")
print(f"  layers: added resistance x area = {added_ra:.2e} ohm cm2")
print("tests ok")
```

Printed output:

```
hopping t = 1.00 eV, delta = 0.50 eV
electron energy E = 1.20 eV from mean site energy
site spacing = 0.25 nm, temperature = 380 K
upper band from 0.500 to 2.062 eV
kappa = -0.9939 rad, theta = -1.9878 rad
beta = -0.6417, sin^2(theta) = 0.8360
group velocity = 5.788e+05 m/s
r = -0.4566 -0.1473 i
tau = -0.2694 +0.8350 i
T from matching = 0.7698, reflection = 0.2302
T from Green function = 0.7698
largest formula - Green difference = 2.8e-06
h/(2e^2) = 12.906 kohm
added resistance per channel = 3.860 kohm
best energy = 1.5000 eV, T there = 0.8000
delta (eV), T formula, T Green function at the same E:
  0.50  0.76979  0.76979
  0.25  0.93527  0.93527
  0.10  0.98923  0.98923
  0.05  0.99729  0.99729
  0.00  1.00000  1.00000
loss at delta 0.05 eV: 0.002707, small-delta law 0.002713
T at E = sqrt(2)*delta, delta 0.05 eV: 0.4998
T, equal sites but boundary bond 0.8 eV: 0.9267
boundary bond 0.7 eV: resonance at 1.4608 eV, T = 1.0000
Neglected effects:
  kT = 0.0327 eV, thermal mean T = 0.7683
  boundary bond 0.9 / 1.1 eV: T = 0.8553 / 0.6872
  boundary sites -0.2 / +0.2 eV: T = 0.8741 / 0.7095
  second hopping -0.1 / +0.1 eV: T = 0.8386 / 0.6635
  phonon free path (rough) = 10 nm
  phonon scattering chance in one spacing = 0.0247
  layers, in-plane hopping 1.0 eV: open fraction = 0.475
  layers: mean T per open channel = 0.660
  layers: added resistance x area = 8.75e-12 ohm cm2
tests ok
```
